# The Unpaired Zeroth Landau Level of an Exchange-Gapped Dirac Surface: a numerical check

```python
"""Landau levels of one exchange-gapped Dirac surface.

Result under test, for H = v (sx piy - sy pix) + m sz, pi = p + e A,
electron charge -e, uniform field B along z:
    E(n,+-) = +-sqrt(m^2 + 2 e hbar v^2 |B| n), n = 1, 2, ...
    E0      = -m sign(B), a single unpaired level
with e|B|/h states per area in each level.
v: Dirac speed, m: signed exchange mass (energy), l: magnetic length.
Dimensionless energies are in units of hbar v / l.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

HBAR, Q, KB = const.hbar, const.e, const.k
MEV = 1e-3 * Q
MU_B = const.physical_constants["Bohr magneton"][0]

# ---------- Spin rotation: both surfaces reduce to one form ----------
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
for side in (1, -1):
    angle = -side * np.pi / 2
    U = np.diag(np.exp(0.5j * angle * np.array([1, -1])))
    assert np.allclose(U @ (-side * SY) @ U.conj().T, SX)
    assert np.allclose(U @ (side * SX) @ U.conj().T, SY)
    assert np.allclose(U @ SZ @ U.conj().T, SZ)

# ---------- Symbolic check of commutator and zeroth states ----------
x, y, mass_s, kappa = sp.symbols("x y m kappa", real=True)
hb, qe, vel, b, mstar = sp.symbols("hbar e v b mstar", positive=True)


def make_momenta(field):
    def pix(f):
        return -sp.I * hb * sp.diff(f, x) - qe * field * y / 2 * f

    def piy(f):
        return -sp.I * hb * sp.diff(f, y) + qe * field * x / 2 * f
    return pix, piy


test_function = sp.Function("f")(x, y)
gauss = sp.exp(-qe * b * (x**2 + y**2) / (4 * hb))
for s in (1, -1):
    pix, piy = make_momenta(s * b)
    commutator = pix(piy(test_function)) - piy(pix(test_function))
    assert sp.simplify(commutator + sp.I * hb * qe * s * b
                       * test_function) == 0
    # kappa*B is the Zeeman energy, mstar the mass of the quadratic term
    total_mass = mass_s + kappa * s * b
    energy0 = -s * total_mass + hb * qe * b / (2 * mstar)
    for j in (0, 2):
        orbital = (x - s * sp.I * y)**j * gauss
        up, down = (0 * x, orbital) if s == 1 else (orbital, 0 * x)
        for side in (1, -1):
            def kinetic(f):
                return (pix(pix(f)) + piy(piy(f))) / (2 * mstar)
            h_up = (total_mass * up + kinetic(up)
                    + side * vel * (piy(down) + sp.I * pix(down)))
            h_down = (-total_mass * down + kinetic(down)
                      + side * vel * (piy(up) - sp.I * pix(up)))
            assert sp.simplify((h_up - energy0 * up) / gauss) == 0
            assert sp.simplify((h_down - energy0 * down) / gauss) == 0

# ---------- Degeneracy: summed density of the zeroth states ----------
radius = 3.0  # in units of l
density = 0.0
for j in range(40):
    norm = 2 * np.pi * quad(lambda r: r**(2*j + 1) * np.exp(-r*r/2),
                            0, 30, limit=200)[0]
    density += radius**(2*j) * np.exp(-radius**2 / 2) / norm
assert abs(density * 2 * np.pi - 1) < 1e-7


# ---------- Bound energies by integrating the Dirac equation ----------
def centre_product(energy, mass, s, half=6.0, steps=600):
    """Integrate inward from x=-half in Landau gauge, ky=0.

    down = d, up = i w. By mirror symmetry a bound state needs
    d(0) = 0 or w(0) = 0, so the product d*w vanishes there.
    """
    h = half / steps
    d, w = np.ones_like(energy), np.ones_like(energy)
    minus, plus = energy - mass, energy + mass

    def slope(pos, d, w):
        return -s * pos * d - minus * w, s * pos * w + plus * d

    for i in range(steps):
        pos = -half + i * h
        a1, c1 = slope(pos, d, w)
        a2, c2 = slope(pos + h/2, d + h/2*a1, w + h/2*c1)
        a3, c3 = slope(pos + h/2, d + h/2*a2, w + h/2*c2)
        a4, c4 = slope(pos + h, d + h*a3, w + h*c3)
        d = d + h/6 * (a1 + 2*a2 + 2*a3 + a4)
        w = w + h/6 * (c1 + 2*c2 + 2*c3 + c4)
    return d * w


def find_levels(mass, s, window):
    grid = np.linspace(-window, window, 501) + 1.234e-4
    sign = np.sign(centre_product(grid, mass, s))
    where = np.nonzero(sign[1:] != sign[:-1])[0]
    low, high, low_sign = grid[where], grid[where + 1], sign[where]
    for _ in range(26):
        mid = (low + high) / 2
        same = np.sign(centre_product(mid, mass, s)) == low_sign
        low, high = np.where(same, mid, low), np.where(same, high, mid)
    return (low + high) / 2


def formula_levels(mass, s, window):
    pairs = np.sqrt(mass**2 + 2 * np.arange(1, 20))
    levels = np.sort(np.concatenate(([-s * mass], pairs, -pairs)))
    return levels[abs(levels) < window]


# ---------- Example inputs (rough typical or assumed values) ----------
speed = 4.0e5              # m/s
m_abs = 15.0               # meV
B_high, B_low = 10.0, 0.5  # T
g_factor = 10.0
mass_ratio = 0.3           # quadratic-term mass / electron mass
warp = 0.25                # eV nm^3
mobility = 3000.0          # cm2/Vs
fermi = 100.0              # meV, where the mobility is taken
puddle, puddle_len = 10.0, 30.0  # meV, nm
half_bulk_gap = 125.0      # meV
film = 20.0                # nm

print(f"Dirac speed: {speed:.2e} m/s")
print(f"exchange mass |m|: {m_abs:.1f} meV")
print(f"zero-field gap 2|m|: {2*m_abs:.1f} meV")


def scales(field):
    length = np.sqrt(HBAR / (Q * field))
    return length, HBAR * speed / length / MEV


worst = 0.0
for field, window, sign_pairs in (
        (B_high, 2.3, ((1, 1), (1, -1), (-1, 1), (-1, -1))),
        (B_low, 2.7, ((1, -1),))):
    length, unit = scales(field)
    print(f"|B| = {field:.1f} T: magnetic length {length*1e9:.2f} nm")
    print(f"  hbar v/l: {unit:.2f} meV")
    print(f"  sqrt(2 e hbar v^2 |B|): {np.sqrt(2)*unit:.2f} meV")
    print(f"  states per level: {Q*field/const.h*1e-4:.3e} cm^-2")
    for s, sm in sign_pairs:
        found = find_levels(sm * m_abs / unit, s, window)
        expected = formula_levels(sm * m_abs / unit, s, window)
        assert len(found) == len(expected)
        error = np.max(abs(found - expected))
        assert error < 1e-6  # integration step error
        worst = max(worst, error * unit)
        text = ", ".join(f"{e*unit:.2f}" for e in found)
        print(f"  sign B {s:+d}, sign m {sm:+d}: {text} meV")
print(f"largest formula-integration difference: {worst:.1e} meV")

# ---------- Size of neglected effects ----------
length, unit = scales(B_high)
eps2 = 2 * unit**2
E1_high = np.sqrt(m_abs**2 + eps2)
E1_low = np.sqrt(m_abs**2 + 2 * scales(B_low)[1]**2)
print(f"E1 - |m| at {B_high:.1f} T: {E1_high-m_abs:.2f} meV")
print(f"E1 - |m| at {B_low:.1f} T: {E1_low-m_abs:.2f} meV")
for field in (B_high, B_low):
    zeeman = g_factor * MU_B * field / 2 / MEV
    quadratic = HBAR * Q * field / (2*mass_ratio*const.m_e) / MEV
    print(f"Zeeman shift of E0, {field:.1f} T, g={g_factor:.0f}: "
          f"{-zeeman:.2f} meV")
    print(f"quadratic shift of E0, {field:.1f} T, "
          f"m*={mass_ratio:.1f} me: {quadratic:.2f} meV")
B_cross = 2 * m_abs * MEV / (g_factor * MU_B)
print(f"opposed field where Zeeman cancels |m|: {B_cross:.1f} T")

# Warping (warp/2)(k+^3 + k-^3) sz couples the n=0 state to n=3.
l_nm = length * 1e9
coupling = 1e3 * warp/2 * (np.sqrt(2)/l_nm)**3 * np.sqrt(6)
block = np.array([[m_abs, np.sqrt(3*eps2)],
                  [np.sqrt(3*eps2), -m_abs]])
values, vectors = np.linalg.eigh(block)
warp_shift = np.sum((coupling * vectors[1])**2 / (-m_abs - values))
print(f"warping strength: {warp:.2f} eV nm^3")
print(f"warping coupling n=0 to n=3, {B_high:.1f} T: "
      f"{coupling:.2f} meV")
print(f"second-order warping shift of E0, m>0, B>0: "
      f"{warp_shift:.4f} meV")

tau = mobility * 1e-4 * fermi * MEV / (Q * speed**2)
print(f"mobility: {mobility:.0f} cm2/Vs at {fermi:.0f} meV")
print(f"scattering time: {tau*1e12:.3f} ps")
print(f"scattering width hbar/tau: {HBAR/tau/MEV:.2f} meV")
for temperature in (2.0, 300.0):
    print(f"thermal energy at {temperature:.0f} K: "
          f"{KB*temperature/MEV:.2f} meV")
print(f"charge puddles: {puddle:.0f} meV over {puddle_len:.0f} nm")
print(f"puddle potential drop over l, {B_high:.1f} T: "
      f"{puddle*l_nm/puddle_len:.2f} meV")
decay = HBAR * speed / (half_bulk_gap * MEV) * 1e9
hybrid = 2 * half_bulk_gap * np.exp(-film / decay)
print(f"half bulk gap: {half_bulk_gap:.0f} meV")
print(f"surface-state decay length estimate: {decay:.2f} nm")
print(f"coupling of surfaces, {film:.0f} nm film, estimate: "
      f"{hybrid:.3f} meV")
n_max = int((half_bulk_gap**2 - m_abs**2) / eps2)
print(f"highest n in bulk gap, no quadratic term, {B_high:.1f} T: {n_max}")
print("OK")
```

Running it gives:

```
Dirac speed: 4.00e+05 m/s
exchange mass |m|: 15.0 meV
zero-field gap 2|m|: 30.0 meV
|B| = 10.0 T: magnetic length 8.11 nm
  hbar v/l: 32.45 meV
  sqrt(2 e hbar v^2 |B|): 45.89 meV
  states per level: 2.418e+11 cm^-2
  sign B +1, sign m +1: -66.61, -48.28, -15.00, 48.28, 66.61 meV
  sign B +1, sign m -1: -66.61, -48.28, 15.00, 48.28, 66.61 meV
  sign B -1, sign m +1: -66.61, -48.28, 15.00, 48.28, 66.61 meV
  sign B -1, sign m -1: -66.61, -48.28, -15.00, 48.28, 66.61 meV
|B| = 0.5 T: magnetic length 36.28 nm
  hbar v/l: 7.26 meV
  sqrt(2 e hbar v^2 |B|): 10.26 meV
  states per level: 1.209e+10 cm^-2
  sign B +1, sign m -1: -18.17, 15.00, 18.17 meV
largest formula-integration difference: 3.1e-08 meV
E1 - |m| at 10.0 T: 33.28 meV
E1 - |m| at 0.5 T: 3.17 meV
Zeeman shift of E0, 10.0 T, g=10: -2.89 meV
quadratic shift of E0, 10.0 T, m*=0.3 me: 1.93 meV
Zeeman shift of E0, 0.5 T, g=10: -0.14 meV
quadratic shift of E0, 0.5 T, m*=0.3 me: 0.10 meV
opposed field where Zeeman cancels |m|: 51.8 T
warping strength: 0.25 eV nm^3
warping coupling n=0 to n=3, 10.0 T: 1.62 meV
second-order warping shift of E0, m>0, B>0: 0.0125 meV
mobility: 3000 cm2/Vs at 100 meV
scattering time: 0.188 ps
scattering width hbar/tau: 3.51 meV
thermal energy at 2 K: 0.17 meV
thermal energy at 300 K: 25.85 meV
charge puddles: 10 meV over 30 nm
puddle potential drop over l, 10.0 T: 2.70 meV
half bulk gap: 125 meV
surface-state decay length estimate: 2.11 nm
coupling of surfaces, 20 nm film, estimate: 0.019 meV
highest n in bulk gap, no quadratic term, 10.0 T: 7
OK
```
